# Gaussian stationary measure of the one-dimensional KPZ equation on a ring: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Result under test: the one-dimensional KPZ equation on a ring,
  dh/dt = nu h'' + (lam/2) (h')^2 + eta,  <eta eta> = 2 D delta delta,
keeps the Gaussian law P ~ exp(-(nu/2D) int (h')^2 dx) of the case lam = 0.
The nonlinear probability current is nonzero but has zero divergence.
h: front position (nm), nu: smoothing (nm^2/s), lam: slope coupling (nm/s),
D: noise strength (nm^3/s), a: cell length (nm), N: number of cells,
u_i = (h_{i+1}-h_i)/a: slope.  P is a law for h modulo uniform shifts.
Example: edge of a thin oxide film etched sideways under a mask.
"""
import numpy as np
import sympy as sp


def symbolic_residual(sites, stencil):
    """Full Fokker-Planck operator acting on P, divided by P."""
    nu_s, D_s, a_s, lam_s = sp.symbols("nu D a lam", positive=True)
    h = sp.symbols("h0:%d" % sites, real=True)
    u = [(h[(i + 1) % sites] - h[i]) / a_s for i in range(sites)]
    P = sp.exp(-nu_s * a_s / (2 * D_s) * sum(s**2 for s in u))
    total = 0
    for i in range(sites):
        r, l = u[i], u[i - 1]
        if stencil == "balanced":
            growth = lam_s / 6 * (r**2 + r * l + l**2)
        else:
            growth = lam_s / 8 * (r + l)**2
        drift = nu_s * (r - l) / a_s + growth
        total += -sp.diff(drift * P, h[i]) + D_s / a_s * sp.diff(P, h[i], 2)
    claimed = -nu_s * lam_s / (8 * D_s) * sum(
        u[i] * u[i - 1] * (u[i] - u[i - 1]) for i in range(sites))
    return sp.expand(total.subs(P, 1)), sp.expand(claimed)


residual, _ = symbolic_residual(5, "balanced")
assert residual == 0
residual_centred, claimed_centred = symbolic_residual(5, "centred")
assert residual_centred != 0
assert sp.expand(residual_centred - claimed_centred) == 0

# ---------------- parameters of the example ----------------
v = 1.0                # lateral etch rate, nm/s (rough typical value)
thickness = 10.0       # film thickness, nm
smooth_length = 2.0    # curvature length, nm
patch = 5.0            # size of patches of differing etch rate, nm
rate_spread = 0.4      # relative rms spread of the patch etch rate
L, a = 400.0, 20.0     # ring length and cell length, nm
N = int(round(L / a))
etch_time = 7200.0     # s
lam = v
nu = v * smooth_length
D = 0.5 * (rate_spread * v)**2 * patch * (patch / v) * (patch / thickness)
s = D / (nu * a)       # slope variance of an infinitely long front

# ---------------- Fourier cutoff: divergence and energy terms --------------
rng = np.random.default_rng(12)
M, points = 6, 64
x = np.arange(points) * L / points
k = 2 * np.pi * np.arange(1, M + 1) / L
norm = np.sqrt(2 / L)
basis = norm * np.vstack([np.cos(np.outer(k, x)), np.sin(np.outer(k, x))])
slope_basis = norm * np.vstack([-k[:, None] * np.sin(np.outer(k, x)),
                                k[:, None] * np.cos(np.outer(k, x))])
k2 = np.concatenate([k, k])**2


def projected_growth(c):
    return basis @ (lam / 2 * (c @ slope_basis)**2) * L / points


c = rng.normal(size=2 * M) * np.sqrt(D / nu / k2)
step = 0.1
div_terms = np.array([(projected_growth(c + step * e)[j]
                       - projected_growth(c - step * e)[j]) / (2 * step)
                      for j, e in enumerate(np.eye(2 * M))])
energy_terms = projected_growth(c) * nu / D * k2 * c
assert np.abs(div_terms).max() > 1e-8
assert abs(div_terms.sum()) < 1e-9 * np.abs(div_terms).sum()
assert np.abs(energy_terms).max() > 1e-8
assert abs(energy_terms.sum()) < 1e-9 * np.abs(energy_terms).sum()

# ------- two dimensions, isotropic |grad h|^2: the cancellation is lost ----
g = 2 * np.pi * np.arange(16) / 16
X, Y = np.meshgrid(g, g, indexing="ij")
hx = -np.sin(X) - np.sin(X + Y)
hy = -np.sin(Y) - np.sin(X + Y)
laplace = -np.cos(X) - np.cos(Y) - 2 * np.cos(X + Y)
integral_2d = np.mean((hx**2 + hy**2) * laplace) * (2 * np.pi)**2
assert abs(integral_2d) > 1.0


# ---------------- covariances from the quadratic form ----------------------
def height_covariance(n):
    eye = np.eye(n)
    lap = 2 * eye - np.roll(eye, 1, axis=0) - np.roll(eye, -1, axis=0)
    return D * a / nu * np.linalg.pinv(lap, rcond=1e-10)


def excess_speed(n):
    cov = height_covariance(n)
    diff = (np.roll(np.eye(n), 1, axis=1) - np.eye(n)) / a
    cu = diff @ cov @ diff.T
    return lam / 6 * (cu[1, 1] + cu[1, 0] + cu[0, 0])


cov = height_covariance(N)
W2 = np.trace(cov) / N
W2_formula = D * L / (12 * nu) * (1 - 1 / N**2)
assert abs(W2 / W2_formula - 1) < 1e-9
lag_cells = 5
distance = lag_cells * a
G = cov[0, 0] + cov[lag_cells, lag_cells] - 2 * cov[0, lag_cells]
assert abs(G / (D / nu * distance * (1 - distance / L)) - 1) < 1e-9
speed = excess_speed(N)
assert abs(speed / (lam * s / 3 * (1 - 1.5 / N)) - 1) < 1e-9
finite_size = -lam * D / (2 * nu * L)
assert abs((excess_speed(N) - excess_speed(2 * N))
           / (finite_size / 2) - 1) < 1e-7

# ---------------- broken detailed balance, ring of four cells --------------
w, V = np.linalg.eigh(height_covariance(4))
z, wz = np.polynomial.hermite_e.hermegauss(6)
wz = wz / wz.sum()
Z = np.array(np.meshgrid(z, z, z, indexing="ij")).reshape(3, -1)
weight = np.einsum("i,j,k->ijk", wz, wz, wz).ravel()
h4 = V[:, 1:] @ (np.sqrt(w[1:])[:, None] * Z)
u4 = (np.roll(h4, -1, axis=0) - h4) / a
ul4 = np.roll(u4, 1, axis=0)
n4 = lam / 6 * (u4**2 + u4 * ul4 + ul4**2)
rate_slope = weight @ (u4[1]**2 * (n4[1] - n4[0]) / a)
rate_square = weight @ (u4[0] * 2 * u4[1] * (n4[2] - n4[1]) / a)
asymmetry = rate_slope - rate_square
assert abs(rate_slope + rate_square) < 1e-9 * abs(rate_slope)
assert abs(asymmetry) > 1e-3 * lam * s**2 / a

# ---------------- direct stochastic integration from a flat front ----------
copies, dt, lag_time = 4000, 8.0, 1600.0


def drift(h, coupling):
    u = (np.roll(h, -1, axis=0) - h) / a
    ul = np.roll(u, 1, axis=0)
    return nu / a * (u - ul) + coupling / 6 * (u * (u + ul) + ul * ul)


def simulate(coupling, seed):
    gen = np.random.default_rng(seed)
    h = np.zeros((N, copies))
    amplitude = np.sqrt(2 * D * dt / a)
    n_first = int(round(etch_time / dt))
    n_lag = int(round(lag_time / dt))
    for n in range(n_first + n_lag):
        if n == n_first:
            h_start = h.copy()
        noise = amplitude * gen.standard_normal(h.shape)
        f = drift(h, coupling)
        predicted = h + dt * f + noise
        h = h + dt / 2 * (f + drift(predicted, coupling)) + noise
    return h_start, h


def mean_error(values):
    return values.mean(), values.std(ddof=1) / np.sqrt(len(values))


def mode_memory(h_start, h_end):
    phase = np.exp(-2j * np.pi * np.arange(N) / N)
    m0, m1 = phase @ h_start, phase @ h_end
    power = np.abs(m0)**2
    product = (np.conj(m0) * m1).real
    value = product.mean() / power.mean()
    error = (product - value * power).std() / power.mean() / np.sqrt(copies)
    return value, error


start, end = simulate(lam, 101)
start0, end0 = simulate(0.0, 202)
assert np.isfinite(end).all()
W2_sim, W2_err = mean_error(end.var(axis=0))
W2_lin, W2_lin_err = mean_error(end0.var(axis=0))
# 1 percent allowance: finite time step of the integrator
assert abs(W2_sim - W2) < 4 * W2_err + 0.01 * W2
assert abs(W2_lin - W2) < 4 * W2_lin_err + 0.01 * W2
G_sim, G_err = mean_error(
    ((np.roll(end, -lag_cells, axis=0) - end)**2).mean(axis=0))
assert abs(G_sim - G) < 4 * G_err + 0.01 * G
speed_sim, speed_err = mean_error((end - start).mean(axis=0) / lag_time)
assert abs(speed_sim - speed) < 4 * speed_err + 0.01 * speed
centred = end - end.mean(axis=0)
skew, skew_err = mean_error((centred**3).mean(axis=0) / W2**1.5)
assert abs(skew) < 4 * skew_err
slopes = (np.roll(end, -1, axis=0) - end) / a
kurt = (slopes**4).mean() / (slopes**2).mean()**2
assert abs(kurt - 3) < 5 * np.sqrt(24 / slopes.size)
memory, memory_err = mode_memory(start, end)
memory0, memory0_err = mode_memory(start0, end0)
rates = 4 * nu / a**2 * np.sin(np.pi * np.arange(1, N) / N)**2
memory_exact = np.exp(-rates[0] * lag_time)
assert abs(memory0 - memory_exact) < 4 * memory0_err + 0.005
assert memory0 - memory > 3 * np.hypot(memory_err, memory0_err)

# ---------------- size of neglected effects --------------------------------
quartic = 3 * s / 4    # <u^4>/8 relative to <u^2>/2 for Gaussian slopes
u_nodes = np.sqrt(s) * z
assert abs((wz @ u_nodes**4 / 8) / (wz @ u_nodes**2 / 2) / quartic - 1) < 1e-9
noise_time = patch / (2 * v)   # exponential memory of equal total strength
damping = 1 / (1 + rates * noise_time)
W2_loss = 1 - np.sum(damping / rates) / np.sum(1 / rates)
slope_loss = 1 - damping.mean()
index = np.arange(1, N + 1)
walk = D * a / nu * np.minimum.outer(index, index)
W2_open = np.trace(walk) / N - walk.mean()
assert abs(W2_open / W2 - 2) < 1e-9
thickness_time = thickness**2 / (np.pi**2 * nu)
unfinished = np.exp(-2 * rates[0] * etch_time)
diffusivity, acid = 1e-9, 3000.0       # m^2/s and mol/m^3, rough values
oxide = 2.2e6 / 60.08                  # mol/m^3 from rough density 2.2 g/cm^3
undercut = v * etch_time               # nm
depletion = (v * 1e-9) * 6 * oxide * (undercut * 1e-9) / (diffusivity * acid)

print(f"etch rate v = lambda: {v:.2f} nm/s; film thickness: {thickness:.1f} nm")
print(f"smoothing length: {smooth_length:.1f} nm; patch size: {patch:.1f} nm")
print(f"relative rms spread of patch etch rate: {rate_spread:.2f}")
print(f"ring length L: {L:.0f} nm; cell a: {a:.0f} nm; cells N: {N}")
print(f"smoothing coefficient nu: {nu:.3f} nm^2/s")
print(f"noise strength D: {D:.3f} nm^3/s; D/nu: {D / nu:.3f} nm")
print(f"nonlinear length nu^3/(lambda^2 D): {nu**3 / lam**2 / D:.2f} nm")
print(f"infinite front: slope variance D/(nu a): {s:.5f}; rms slope: {np.sqrt(s):.4f}")
print(f"W^2 predicted: {W2:.3f} nm^2; W: {np.sqrt(W2):.3f} nm")
print(f"three-sigma edge roughness 3W: {3 * np.sqrt(W2):.2f} nm")
print(f"W^2 simulated, KPZ: {W2_sim:.3f} +- {W2_err:.3f} nm^2")
print(f"W^2 simulated, lambda=0: {W2_lin:.3f} +- {W2_lin_err:.3f} nm^2")
print(f"squared height difference at {distance:.0f} nm: {G:.3f} nm^2")
print(f"  same, KPZ simulation: {G_sim:.3f} +- {G_err:.3f} nm^2")
print(f"excess speed predicted: {speed:.6f} nm/s")
print(f"  same, KPZ simulation: {speed_sim:.6f} +- {speed_err:.6f} nm/s")
print(f"finite-size part of excess speed: {finite_size:.3e} nm/s")
print(f"height skewness, KPZ simulation: {skew:.4f} +- {skew_err:.4f}")
print(f"slope kurtosis, KPZ simulation (Gaussian 3): {kurt:.4f}")
print(f"simulated fronts: {copies}; time step: {dt:.0f} s")
print(f"linear relaxation time of longest wave: {1 / rates[0]:.1f} s")
print(f"longest-wave correlation after {lag_time:.0f} s, by case:")
print(f"  lambda=0, formula: {memory_exact:.4f}")
print(f"  lambda=0, simulation: {memory0:.4f} +- {memory0_err:.4f}")
print(f"  KPZ, simulation: {memory:.4f} +- {memory_err:.4f}")
print(f"time asymmetry of slope correlation, 4 cells: {asymmetry:.3e} 1/s")
print(f"2D integral of |grad h|^2 lap h, test surface: {integral_2d:.3f}")
print(f"neglected quartic slope term / quadratic, infinite front: {100 * quartic:.2f} %")
print(f"noise correlation time: {noise_time:.2f} s")
print(f"  linear estimate, loss of W^2: {100 * W2_loss:.2f} %")
print(f"  linear estimate, loss of slope variance: {100 * slope_loss:.2f} %")
print(f"open window of length L: W^2 {W2_open:.3f} nm^2, "
      f"W {np.sqrt(W2_open):.3f} nm")
print(f"relaxation time across film thickness: {thickness_time:.2f} s")
print(f"fastest lattice relaxation time: {1 / rates.max():.1f} s")
print(f"etch time: {etch_time:.0f} s; undercut: {undercut / 1000:.2f} um")
print(f"linear unfinished part of longest wave: {100 * unfinished:.3f} %")
print(f"HF diffusivity (rough): {diffusivity:.1e} m^2/s; "
      f"HF: {acid / 1000:.1f} mol/L")
print(f"relative HF depletion at the front: {100 * depletion:.3f} %")
print("every check passed")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 36, in <module>
    assert residual == 0
           ^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The fault was in the program, not in the physics. Asking sympy for a second derivative in one call lets it rewrite the exponent of P in a factored form, so the later substitution P → 1 missed those terms and left uncancelled exponentials in the residual. The program now expands the exponent once, builds the probability current with single derivatives, and asserts that no exponential survives the division by P. The tested quantity, the other tests and all tolerances are unchanged.

The change:

```diff
@@ -18,5 +18,6 @@
     h = sp.symbols("h0:%d" % sites, real=True)
     u = [(h[(i + 1) % sites] - h[i]) / a_s for i in range(sites)]
-    P = sp.exp(-nu_s * a_s / (2 * D_s) * sum(s**2 for s in u))
+    exponent = sp.expand(-nu_s * a_s / (2 * D_s) * sum(s**2 for s in u))
+    P = sp.exp(exponent)
     total = 0
     for i in range(sites):
@@ -27,8 +28,12 @@
             growth = lam_s / 8 * (r + l)**2
         drift = nu_s * (r - l) / a_s + growth
-        total += -sp.diff(drift * P, h[i]) + D_s / a_s * sp.diff(P, h[i], 2)
+        # single derivatives keep the exponential in one and the same form
+        current = drift * P - D_s / a_s * sp.diff(P, h[i])
+        total += -sp.diff(current, h[i])
+    quotient = total.subs(P, 1)
+    assert not quotient.has(sp.exp)
     claimed = -nu_s * lam_s / (8 * D_s) * sum(
         u[i] * u[i - 1] * (u[i] - u[i - 1]) for i in range(sites))
-    return sp.expand(total.subs(P, 1)), sp.expand(claimed)
+    return sp.expand(quotient), sp.expand(claimed)
 
 
```

After the repair:

```
etch rate v = lambda: 1.00 nm/s; film thickness: 10.0 nm
smoothing length: 2.0 nm; patch size: 5.0 nm
relative rms spread of patch etch rate: 0.40
ring length L: 400 nm; cell a: 20 nm; cells N: 20
smoothing coefficient nu: 2.000 nm^2/s
noise strength D: 1.000 nm^3/s; D/nu: 0.500 nm
nonlinear length nu^3/(lambda^2 D): 8.00 nm
infinite front: slope variance D/(nu a): 0.02500; rms slope: 0.1581
W^2 predicted: 16.625 nm^2; W: 4.077 nm
three-sigma edge roughness 3W: 12.23 nm
W^2 simulated, KPZ: 16.496 +- 0.172 nm^2
W^2 simulated, lambda=0: 16.732 +- 0.170 nm^2
squared height difference at 100 nm: 37.500 nm^2
  same, KPZ simulation: 37.229 +- 0.371 nm^2
excess speed predicted: 0.007708 nm/s
  same, KPZ simulation: 0.007715 +- 0.000035 nm/s
finite-size part of excess speed: -6.250e-04 nm/s
height skewness, KPZ simulation: -0.0099 +- 0.0096
slope kurtosis, KPZ simulation (Gaussian 3): 2.9724
simulated fronts: 4000; time step: 8 s
linear relaxation time of longest wave: 2043.2 s
longest-wave correlation after 1600 s, by case:
  lambda=0, formula: 0.4570
  lambda=0, simulation: 0.4458 +- 0.0102
  KPZ, simulation: 0.3505 +- 0.0102
time asymmetry of slope correlation, 4 cells: 5.208e-06 1/s
2D integral of |grad h|^2 lap h, test surface: -39.478
neglected quartic slope term / quadratic, infinite front: 1.88 %
noise correlation time: 2.50 s
  linear estimate, loss of W^2: 0.70 %
  linear estimate, loss of slope variance: 2.54 %
open window of length L: W^2 33.250 nm^2, W 5.766 nm
relaxation time across film thickness: 5.07 s
fastest lattice relaxation time: 50.0 s
etch time: 7200 s; undercut: 7.20 um
linear unfinished part of longest wave: 0.087 %
HF diffusivity (rough): 1.0e-09 m^2/s; HF: 3.0 mol/L
relative HF depletion at the front: 0.053 %
every check passed
```
